# Electron-phonon coupling factor from the squared electronic density of states: verification in Python

```python
"""Electron-phonon coupling factor with classical phonons and averaged coupling.
Result under test (hbar = 1), power per atom = G (Te - Tl), with
  G = pi k lambda<w^2> / g_F * integral g(e)^2 (-df/de) de
g: density of states per atom, both spins; g_F: g at the T=0 Fermi level;
f: Fermi function at Te with chemical potential mu; k: Boltzmann constant;
lambda<w^2> = 2 * integral w a2F(w) dw, a2F: Eliashberg function.
Energies in eV measured from the T=0 Fermi level unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e            # eV/K
HBAR = const.hbar / const.e       # eV s


def net_emission(f_low, f_high, hole_low, hole_high, n):
    """Emission minus absorption for one pair of electron states."""
    return f_high * hole_low * (n + 1) - f_low * hole_high * n


# ---- Test 1: wavevector sum for a cubic crystal, energies in hopping t ----
rng = np.random.default_rng(12)
n_pairs = 2_000_000
k1 = rng.uniform(-np.pi, np.pi, (n_pairs, 3))
k2 = rng.uniform(-np.pi, np.pi, (n_pairs, 3))
e1 = -2 * np.cos(k1).sum(axis=1)
e2 = -2 * np.cos(k2).sum(axis=1)
w_max, strength = 0.1, 1.0        # phonon maximum; |M|^2 = strength * w_q
kte, ktl = 1.0, 0.5


def gauss(x, s):
    return np.exp(-0.5 * (x / s) ** 2) / (s * np.sqrt(2 * np.pi))


wq = w_max * np.sqrt((3 - np.cos(k2 - k1).sum(axis=1)) / 6)
net = net_emission(expit(-e1 / kte), expit(-(e1 + wq) / kte),
                   expit(e1 / kte), expit((e1 + wq) / kte),
                   1 / np.expm1(wq / ktl))
lattice_power = 4 * np.pi * np.mean(
    strength * wq**2 * gauss(e2 - e1 - wq, 0.1) * net)

# Fermi-surface double sum; cos(k-k') = cos cos + sin sin makes it factorize
weight = gauss(e1, 0.2)
dos_spin = weight.mean()
cos_part = (np.cos(k1) * weight[:, None]).mean(axis=0)
sin_part = (np.sin(k1) * weight[:, None]).mean(axis=0)
pair_sum = 3 * dos_spin**2 - np.sum(cos_part**2) - np.sum(sin_part**2)
lam_w2_lattice = 2 * strength * w_max**2 / 6 * pair_sum / dos_spin

counts, edges = np.histogram(np.concatenate([e1, e2]), bins=120, range=(-6, 6))
centre = 0.5 * (edges[1:] + edges[:-1])
width = edges[1] - edges[0]
g_lat = 2 * counts / (2 * n_pairs * width)
window = expit(centre / kte) * expit(-centre / kte) / kte
front = np.pi * (kte - ktl) * lam_w2_lattice / (2 * dos_spin)
power_const = front * np.sum(g_lat**2 * window) * width
power_varying = front * np.sum(
    g_lat**2 * (1 - centre**2 / 36) * window) * width
ratio_const = lattice_power / power_const
ratio_varying = lattice_power / power_varying
assert abs(ratio_varying - 1) < 0.03      # Monte Carlo noise below one percent
assert 0.90 < ratio_const < 0.975         # energy dependence is visible
del k1, k2, e1, e2, wq, net, weight

# ---- Test 2: error from a density of states that varies over one phonon ----
x = np.arange(-9000, 9001) * 0.001
kt_s, mu_s, w_s = 0.2, 0.3, 0.05


def g_wavy(e):
    return 1 + 0.5 * np.sin(2 * e)


def f_wavy(e):
    return expit(-(e - mu_s) / kt_s)


minus_df = f_wavy(x) * (1 - f_wavy(x)) / kt_s
shifted = np.sum(g_wavy(x) * g_wavy(x + w_s)
                 * (f_wavy(x) - f_wavy(x + w_s))) * 0.001
local = np.sum(g_wavy(x)**2 * minus_df) * 0.001
smooth_numeric = (shifted / w_s - local) / w_s**2
slope, curvature = np.cos(2 * x), -2 * np.sin(2 * x)
smooth_formula = np.sum(
    minus_df * (2 * g_wavy(x) * curvature - slope**2) / 6) * 0.001
assert abs(smooth_numeric / smooth_formula - 1) < 0.02

# ---- Gold-like model, rough typical parameters ----
S_DEPTH, N_S = 5.5, 1.0           # sp band depth (eV), electrons per atom
D_CENTRE, D_HALF, N_D = -4.7, 2.8, 10.0
LAMBDA, W_CUT = 0.20, 0.015       # a2F = LAMBDA w^2 / W_CUT^2 below W_CUT
VOLUME = 17.0                     # cubic angstrom per atom
T_LAT = 300.0
STEP = 0.002
grid = STEP * np.arange(-5000, 6001)
G_F = 1.5 * N_S / S_DEPTH
LAM_W2 = LAMBDA * W_CUT**2 / 2


def dos(e, d_weight=1.0, d_shift=0.0):
    s_part = G_F * np.sqrt(np.maximum(e + S_DEPTH, 0) / S_DEPTH)
    y = (e - D_CENTRE - d_shift) / D_HALF
    d_part = N_D * 15 / (16 * D_HALF) * np.maximum(1 - y**2, 0)**2
    return s_part + d_weight * d_part


def chemical_potential(te, d_shift=0.0):
    g = dos(grid, d_shift=d_shift)
    ground = np.heaviside(-grid, 0.5)

    def excess(mu):
        return np.sum(g * (expit(-(grid - mu) / (KB * te)) - ground)) * STEP
    return brentq(excess, -1.0, 1.5, xtol=1e-13)


def coupling(te, mu=None, d_weight=1.0, d_shift=0.0):
    """Derived formula, eV/(s K) per atom."""
    if mu is None:
        mu = chemical_potential(te, d_shift)
    z = (grid - mu) / (KB * te)
    integral = np.sum(dos(grid, d_weight, d_shift)**2
                      * expit(z) * expit(-z)) * STEP / (KB * te)
    return np.pi * KB * LAM_W2 / (HBAR * G_F) * integral


nodes, weights = np.polynomial.legendre.leggauss(16)
phonon_w = 0.5 * W_CUT * (nodes + 1)
phonon_weight = 0.5 * W_CUT * weights


def quantum_coupling(te, tl, mu):
    """Full emission minus absorption, divided by te - tl."""
    total = 0.0
    for w, wt in zip(phonon_w, phonon_weight):
        z1 = (grid - mu) / (KB * te)
        z2 = (grid + w - mu) / (KB * te)
        rate = net_emission(expit(-z1), expit(-z2), expit(z1), expit(z2),
                            1 / np.expm1(w / (KB * tl)))
        pair_strength = 2 * LAMBDA * w**2 / W_CUT**2 / G_F
        total += wt * w * pair_strength * np.sum(
            dos(grid) * dos(grid + w) * rate) * STEP
    return np.pi / HBAR * total / (te - tl)


# ---- Test 3: classical limit, its first correction, and its failure ----
def quantum_ratio(te, tl):
    mu = chemical_potential(te)
    return quantum_coupling(te, tl, mu) / coupling(te, mu)


def first_correction(te, tl):
    mean_w2 = (np.sum(phonon_weight * phonon_w**5)
               / np.sum(phonon_weight * phonon_w**3))
    return -mean_w2 / (12 * KB**2 * te * tl)


ratio_room = quantum_ratio(300.5, 299.5)
ratio_hot = quantum_ratio(3000.0, T_LAT)
ratio_cold = quantum_ratio(50.5, 49.5)
corr_room = first_correction(300.5, 299.5)
corr_hot = first_correction(3000.0, T_LAT)
assert abs(ratio_room - 1 - corr_room) < 4e-4   # next order in w/(kT)
assert abs(ratio_hot - 1 - corr_hot) < 1e-4
assert ratio_cold < 0.8

# ---- Test 4: low-temperature law at fixed electron number ----
g_zero = np.pi * KB * LAM_W2 * G_F / HBAR
low_numeric = coupling(1000.0) / g_zero - 1
d2 = (dos(0.01) - 2 * dos(0.0) + dos(-0.01)) / 0.01**2
low_formula = np.pi**2 / 3 * (KB * 1000.0)**2 * d2 / G_F
assert abs(low_numeric / low_formula - 1) < 0.02

# ---- Worked example and neglected effects ----
to_si = const.e / (VOLUME * 1e-30)       # eV/(s K) per atom to W/(m^3 K)
temps = [300.0, 1000.0, 2000.0, 3000.0, 4000.0, 5000.0, 6000.0]
mus = [chemical_potential(t) for t in temps]
gs = [coupling(t, m) for t, m in zip(temps, mus)]
onset = brentq(lambda t: coupling(t) / g_zero - 1.1, 1500.0, 6000.0, xtol=0.01)
top = temps[-1]
no_d = coupling(top, mus[-1], d_weight=0.0) / g_zero
half_d = coupling(top, mus[-1], d_weight=0.5) / gs[-1]
fixed_mu = coupling(top, 0.0) / gs[-1]
shift_down = coupling(top, d_shift=-0.3) / gs[-1]
shift_up = coupling(top, d_shift=0.3) / gs[-1]
assert abs(no_d - 1) < 0.05 and gs[-1] / g_zero > 1.1
heat_3000 = gs[3] * (3000.0 - T_LAT) / (3 * KB) * 1e-12
heat_6000 = gs[-1] * (top - T_LAT) / (3 * KB) * 1e-12

print("CUBIC CRYSTAL TEST (energies in hopping t)")
print(f"kTe, kTl, largest phonon energy: {kte}, {ktl}, {w_max} t")
print(f"pair sum / constant-average formula: {ratio_const:.3f}")
print(f"pair sum / formula with known energy factor: {ratio_varying:.3f}")
print("SMOOTHNESS TEST (wavy density of states)")
print(f"second-order coefficient, numerical: {smooth_numeric:.4f}")
print(f"second-order coefficient, formula: {smooth_formula:.4f}")
print("GOLD-LIKE MODEL, rough inputs")
print(f"sp band depth: {S_DEPTH} eV; sp electrons: {N_S:.0f} per atom")
print(f"d band centre, half-width: {D_CENTRE}, {D_HALF} eV")
print(f"d band top: {D_CENTRE + D_HALF:.1f} eV; d electrons: {N_D:.0f} per atom")
print(f"lambda: {LAMBDA:.2f}; phonon cutoff: {W_CUT:.3f} eV")
print(f"lambda<w^2>: {LAM_W2:.3e} eV^2")
print(f"volume per atom: {VOLUME} angstrom^3; lattice: {T_LAT:.0f} K")
print(f"g_F: {G_F:.4f} states/(eV atom)")
print(f"flat-band G0: {g_zero * to_si:.3e} W/(m^3 K)")
print(f"flat-band G0: {g_zero * 1e-12:.3e} eV/(ps K atom)")
print("Te (K) | mu (eV) | G (W/(m^3 K)) | G/G0")
for t, m, g in zip(temps, mus, gs):
    print(f"{t:.0f} | {m:.4f} | {g * to_si:.3e} | {g / g_zero:.4f}")
print(f"G is 10 percent above G0 at Te = {onset:.0f} K")
print(f"lattice heating rate at Te = 3000 K: {heat_3000:.1f} K/ps")
print(f"lattice heating rate at Te = 6000 K: {heat_6000:.1f} K/ps")
print("LOW-TEMPERATURE LAW at Te = 1000 K")
print(f"G/G0 - 1, numerical: {low_numeric:.3e}")
print(f"G/G0 - 1, formula: {low_formula:.3e}")
print("QUANTUM PHONONS: full rate / classical formula")
print(f"both near 300 K: {ratio_room:.5f}; first order {1 + corr_room:.5f}")
print(f"Te 3000 K, Tl 300 K: {ratio_hot:.5f}; first order {1 + corr_hot:.5f}")
print(f"both near 50 K: {ratio_cold:.3f}")
print("NEGLECTED OR ALTERED EFFECTS at Te = 6000 K")
print(f"G/G0 with d states removed from coupling: {no_d:.4f}")
print(f"G ratio, d amplitude weight 0.5 in each factor g: {half_d:.3f}")
print(f"G ratio, mu held at zero: {fixed_mu:.3f}")
print(f"G ratio, d band lowered by 0.3 eV: {shift_down:.3f}")
print(f"G ratio, d band raised by 0.3 eV: {shift_up:.3f}")
print("done: every assertion held")
```

Output:

```
CUBIC CRYSTAL TEST (energies in hopping t)
kTe, kTl, largest phonon energy: 1.0, 0.5, 0.1 t
pair sum / constant-average formula: 0.953
pair sum / formula with known energy factor: 0.998
SMOOTHNESS TEST (wavy density of states)
second-order coefficient, numerical: -0.5303
second-order coefficient, formula: -0.5306
GOLD-LIKE MODEL, rough inputs
sp band depth: 5.5 eV; sp electrons: 1 per atom
d band centre, half-width: -4.7, 2.8 eV
d band top: -1.9 eV; d electrons: 10 per atom
lambda: 0.20; phonon cutoff: 0.015 eV
lambda<w^2>: 2.250e-05 eV^2
volume per atom: 17.0 angstrom^3; lattice: 300 K
g_F: 0.2727 states/(eV atom)
flat-band G0: 2.379e+16 W/(m^3 K)
flat-band G0: 2.524e-06 eV/(ps K atom)
Te (K) | mu (eV) | G (W/(m^3 K)) | G/G0
300 | -0.0001 | 2.379e+16 | 1.0000
1000 | -0.0011 | 2.378e+16 | 0.9998
2000 | -0.0044 | 2.377e+16 | 0.9992
3000 | -0.0099 | 2.378e+16 | 0.9999
4000 | -0.0164 | 2.423e+16 | 1.0187
5000 | -0.0202 | 2.627e+16 | 1.1043
6000 | -0.0157 | 3.138e+16 | 1.3192
G is 10 percent above G0 at Te = 4969 K
lattice heating rate at Te = 3000 K: 26.4 K/ps
lattice heating rate at Te = 6000 K: 73.4 K/ps
LOW-TEMPERATURE LAW at Te = 1000 K
G/G0 - 1, numerical: -2.020e-04
G/G0 - 1, formula: -2.019e-04
QUANTUM PHONONS: full rate / classical formula
both near 300 K: 0.98153; first order 0.98130
Te 3000 K, Tl 300 K: 0.99814; first order 0.99813
both near 50 K: 0.546
NEGLECTED OR ALTERED EFFECTS at Te = 6000 K
G/G0 with d states removed from coupling: 0.9972
G ratio, d amplitude weight 0.5 in each factor g: 0.829
G ratio, mu held at zero: 0.995
G ratio, d band lowered by 0.3 eV: 0.892
G ratio, d band raised by 0.3 eV: 1.183
done: every assertion held
```
